**Maxwellian intervalley absorption and the Bessel function K1**

The program tests the mean rate $\langle W_{\rm abs}\rangle=ZD^2m^{3/2}Ne^zK_1(z)/(\sqrt2\,\pi^{3/2}\rho\hbar^2\sqrt{kT_e})$, with $z=\hbar\omega/(2kT_e)$. Here $Z$ is the number of final valleys, $D$ the coupling, $m$ the density-of-states mass, $N$ the phonon occupation at the lattice temperature, $\rho$ the mass density, $\hbar\omega$ the phonon energy and $T_e$ the electron temperature. It asserts that counting final states of an ellipsoidal valley on a wavevector grid reproduces the golden-rule rate within 2%; the printed difference is 0.3%. It also asserts agreement of the closed average with energy quadrature and with a three-dimensional Gaussian sum over momentum, and it tests the emission ratio and the hot and cold limits by quadrature. For rough GaN upper-valley inputs, with electrons at 1500 K and the lattice at 300 K, the output gives $1.18\times10^{12}$ absorptions per second and electron. Further estimates show a 19% increase from nonparabolicity and a factor 2.11 from warming the lattice to 400 K. The summed scattering rates imply a broadening of 0.84 phonon energies, which limits the golden-rule description for these inputs.

## Numerical check

```python
"""Maxwellian average of zero-order intervalley phonon absorption.

Result under test, with z = hbar*omega/(2 k Te):
  <W_abs> = Z D^2 m^(3/2) N exp(z) K1(z)
            / (sqrt(2) pi^(3/2) rho hbar^2 sqrt(k Te))
Z: number of final valleys; D: coupling (J/m); m: density-of-states mass;
N: phonon occupation at lattice temperature TL; Te: electron temperature;
rho: mass density; hbar*omega: phonon energy; K1: modified Bessel function.
Energies are measured from the bottom of the upper valleys. SI units inside.
The material inputs are rough typical values for upper valleys of GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k1e, gammaincc, expit

hbar, kB, q_e, m0 = const.hbar, const.k, const.e, const.m_e
eV = q_e
pi = np.pi

# Inputs of the worked example
mass_ratio = 0.4
m = mass_ratio * m0
Z = 5
D_eV_cm = 1.0e9
D = D_eV_cm * eV * 100.0
phonon = 0.070 * eV
omega = phonon / hbar
rho = 6100.0
TL, Te = 300.0, 1500.0


def occupation(energy, temperature):
    return 1.0 / np.expm1(energy / (kB * temperature))


def dos(E, mass=m):
    """States per energy and volume, for one valley and one spin."""
    return mass**1.5 * np.sqrt(np.maximum(E, 0.0)) / (
        np.sqrt(2.0) * pi**2 * hbar**3)


def rate_at(E, T_lattice=TL, sign=1):
    """Golden-rule rate; sign +1 is absorption, -1 is emission."""
    factor = occupation(phonon, T_lattice) + (sign < 0)
    return pi * Z * D**2 * factor * dos(E + sign * phonon) / (rho * omega)


def maxwell_mean(function, T_electron, E_min=0.0):
    """Particle average by quadrature, with E = k T s^2."""
    kT = kB * T_electron
    start = np.sqrt(E_min / kT)

    def integrand(s):
        return function(kT * s * s) * 4 / np.sqrt(pi) * s * s * np.exp(-s * s)

    return quad(integrand, start, start + 9.0, epsrel=1e-9, limit=300)[0]


def closed_rate(T_electron, T_lattice):
    kT = kB * T_electron
    z = phonon / (2 * kT)
    return (Z * D**2 * m**1.5 * occupation(phonon, T_lattice) * k1e(z)
            / (np.sqrt(2.0) * pi**1.5 * rho * hbar**2 * np.sqrt(kT)))


def equilibrium_rate(T):
    kT = kB * T
    z = phonon / (2 * kT)
    bessel = k1e(z) * np.exp(-z)
    return (Z * D**2 * m**1.5 * bessel
            / (2 * np.sqrt(2.0) * pi**1.5 * rho * hbar**2
               * np.sqrt(kT) * np.sinh(z)))


def emission_ratio(T_electron, T_lattice, energy=phonon):
    return np.exp(energy / (kB * T_lattice) - energy / (kB * T_electron))


# Test: count the allowed final states of an ellipsoidal valley in a box
box = 200e-9
masses = np.array([0.2, 0.4, 0.8]) * m0
k_axis = 2 * pi / box * np.arange(-85, 86)
ex, ey, ez = [(hbar * k_axis)**2 / (2 * mi) for mi in masses]
E_grid = ex[:, None, None] + ey[None, :, None] + ez[None, None, :]
E_start, half_window = 0.20 * eV, 0.010 * eV
n_states = np.count_nonzero(np.abs(E_grid - E_start - phonon) < half_window)
matrix_squared = (hbar * D**2 * occupation(phonon, TL)
                  / (2 * rho * box**3 * omega))
counted_rate = (2 * pi / hbar * Z * matrix_squared
                * n_states / (2 * half_window))
count_error = counted_rate / rate_at(E_start) - 1
# Finite box: discrete states cross the window edge unevenly
assert abs(count_error) < 0.02
del E_grid

# Test: energy quadrature against the Bessel result
quadrature_errors = []
for T_electron, T_lattice in [(100, 100), (300, 300), (1500, 300), (4000, 450)]:
    direct = maxwell_mean(lambda E: rate_at(E, T_lattice), T_electron)
    error = direct / closed_rate(T_electron, T_lattice) - 1
    quadrature_errors.append(abs(error))
    assert abs(error) < 1e-7
    emitted = maxwell_mean(lambda E: rate_at(E, T_lattice, -1),
                           T_electron, phonon)
    assert abs(emitted / direct / emission_ratio(T_electron, T_lattice) - 1) < 1e-6
equilibrium_direct = maxwell_mean(rate_at, TL)
assert abs(equilibrium_direct / equilibrium_rate(TL) - 1) < 1e-7

# Test: average over three Gaussian momentum components, no energy weight
x, w = np.polynomial.hermite.hermgauss(60)
radius2 = (x**2)[:, None, None] + (x**2)[None, :, None] + (x**2)[None, None, :]
weight = w[:, None, None] * w[None, :, None] * w[None, None, :] / pi**1.5
momentum_average = np.sum(weight * rate_at(kB * Te * radius2))
momentum_error = momentum_average / closed_rate(Te, TL) - 1
assert abs(momentum_error) < 1e-5

# Test: hot and cold limits of the mean root, from quadrature
T_hot = phonon / (kB * 1e-3)
hot = maxwell_mean(lambda E: np.sqrt((E + phonon) / (kB * T_hot)), T_hot)
assert abs(hot * np.sqrt(pi) / 2 - 1 - 0.5e-3) < 1e-5
T_cold = phonon / (kB * 60.0)
cold = maxwell_mean(lambda E: np.sqrt((E + phonon) / phonon), T_cold)
assert abs(cold - 1 - 3 / (4 * 60.0)) < 3e-4

# Main numbers
kT = kB * Te
z = phonon / (2 * kT)
N = occupation(phonon, TL)
absorption = closed_rate(Te, TL)
emission = absorption * emission_ratio(Te, TL)
mean_root = 2 * z * np.sqrt(kT / pi) * k1e(z)
root_direct = maxwell_mean(lambda E: np.sqrt((E + phonon) / eV), Te)
assert abs(mean_root / np.sqrt(eV) / root_direct - 1) < 1e-7
at_mean_energy = rate_at(1.5 * kT)
assert at_mean_energy > absorption

# Neglected effect: nonparabolicity E(1 + alpha E) = hbar^2 k^2 / 2m
alpha_per_eV = 0.2
alpha = alpha_per_eV / eV


def nonparabolic_ratio(a):
    def factor(E):
        return np.sqrt(1 + a * E) * (1 + 2 * a * E)
    top = maxwell_mean(lambda E: factor(E) * factor(E + phonon)
                       * rate_at(E), Te)
    bottom = maxwell_mean(factor, Te)
    return top / bottom / absorption


nonparabolic = nonparabolic_ratio(alpha)

# Neglected effect: Fermi statistics and filled final states
density_cm3 = 3e18
density = density_cm3 * 1e6


def fermi(u, eta):
    return expit(eta - u)


def valley_density(eta):
    integral = quad(lambda s: 2 * s * s * fermi(s * s, eta), 0, 9)[0]
    return 6 * 2 * dos(kT) * kT * integral


eta = brentq(lambda value: valley_density(value) - density, -20, 10)
top = quad(lambda s: 2 * s * s * fermi(s * s, eta)
           * (1 - fermi(s * s + 2 * z, eta)) * rate_at(kT * s * s) / absorption,
           0, 9)[0]
bottom = quad(lambda s: 2 * s * s * fermi(s * s, eta), 0, 9)[0]
degenerate = top / bottom


# Neglected effect: subbands of a hard-wall well, same mass in all valleys
def well_ratio(width):
    E1 = (hbar * pi / width)**2 / (2 * m)
    count = int(np.sqrt(40 * kT / E1)) + 3
    levels = E1 * np.arange(1, count + 1)**2
    population = np.exp(-(levels - levels[0]) / kT)
    population /= population.sum()
    barrier = np.maximum(levels[None, :] - levels[:, None] - phonon, 0)
    overlap = (1 + 0.5 * np.eye(count)) / width
    open_states = np.sum(overlap * np.exp(-barrier / kT), axis=1)
    rate = (pi * Z * D**2 * N / (rho * omega) * m / (2 * pi * hbar**2)
            * np.sum(population * open_states))
    return rate / absorption


well_200, well_400 = well_ratio(200e-9), well_ratio(400e-9)
assert abs(well_200 - 1) < 0.02
assert abs(well_400 - 1) < 0.7 * abs(well_200 - 1)
well_width_nm = 5.0
well_5 = well_ratio(well_width_nm * 1e-9)

# Neglected channel: unscreened polar optical scattering inside a valley
LO = 0.090 * eV
eps_high, eps_static = 5.3, 9.0


def inverse_q2(k, kp):
    return np.log((k + kp) / abs(kp - k)) / (2 * k * kp)


def polar_rate(E, sign=1):
    final = E + sign * LO
    k, kp = np.sqrt(2 * m * E) / hbar, np.sqrt(2 * m * final) / hbar
    coupling = (q_e**2 * LO / (2 * const.epsilon_0)
                * (1 / eps_high - 1 / eps_static))
    return (2 * pi / hbar * coupling * (occupation(LO, TL) + (sign < 0))
            * dos(final) * inverse_q2(k, kp))


ka, kb = 1.0, 1.7
angle_average = 0.5 * quad(lambda c: 1 / (ka**2 + kb**2 - 2*ka*kb*c), -1, 1)[0]
assert abs(angle_average / inverse_q2(ka, kb) - 1) < 1e-9
polar_absorption = maxwell_mean(polar_rate, Te)
polar_emission = maxwell_mean(lambda E: polar_rate(E, -1), Te, LO * (1 + 1e-12))
assert abs(polar_emission / polar_absorption
           / emission_ratio(Te, TL, LO) - 1) < 1e-5

# Neglected channel: return to one lower central valley, parabolic estimate
separation = 1.5 * eV
central_ratio = 0.2


def return_rate(E):
    up = N * dos(E + separation + phonon, central_ratio * m0)
    down = (N + 1) * dos(E + separation - phonon, central_ratio * m0)
    return pi * D**2 * (up + down) / (rho * omega)


return_average = maxwell_mean(return_rate, Te)

# Energetic tail able to create a pair, and collisional broadening
gap = 3.4 * eV
tail = gammaincc(1.5, (gap - separation) / kT)
tail_direct = maxwell_mean(lambda E: 1.0, Te, gap - separation)
assert abs(tail_direct / tail - 1) < 1e-6
total_rate = (absorption + emission + polar_absorption + polar_emission
              + return_average)
broadening = hbar * total_rate
arithmetic_error = (np.mean(masses) / np.prod(masses)**(1 / 3))**1.5

print("INPUTS (rough, GaN upper valleys)")
print(f"Density-of-states mass: {mass_ratio:.2f} electron masses")
print(f"Final valleys Z: {Z}")
print(f"Coupling D: {D_eV_cm:.1e} eV/cm")
print(f"Intervalley phonon energy: {phonon/eV*1000:.1f} meV")
print(f"Mass density: {rho/1000:.2f} g/cm3")
print(f"Lattice temperature: {TL:.0f} K")
print(f"Electron temperature: {Te:.0f} K")
print("MAIN RESULT")
print(f"Electron thermal energy kTe: {kT/eV*1000:.2f} meV")
print(f"z: {z:.5f} (dimensionless)")
print(f"K1(z): {k1e(z)*np.exp(-z):.5f} (dimensionless)")
print(f"exp(z) K1(z): {k1e(z):.5f} (dimensionless)")
print(f"Phonon occupation N: {N:.5f} (dimensionless)")
print(f"Mean root of E + phonon: {mean_root/np.sqrt(eV):.5f} eV^(1/2)")
print(f"Mean absorption rate: {absorption:.4e} 1/s")
print(f"Inverse mean absorption rate: {1e12/absorption:.4f} ps")
print(f"Mean emission rate: {emission:.4e} 1/s")
print(f"Emission/absorption: {emission/absorption:.4f} (ratio)")
print(f"Absorption at mean energy/average: {at_mean_energy/absorption:.4f} (ratio)")
print(f"Equilibrium absorption at 300 K: {equilibrium_rate(TL):.4e} 1/s")
print("TABLE: Te (K), absorption (1/s), emission (1/s), TL = 300 K")
for T in (300, 600, 1000, 1500, 3000):
    value = closed_rate(T, TL)
    print(f"{T:5d}  {value:.4e}  {value*emission_ratio(T, TL):.4e}")
print("TESTS")
print(f"State-count relative error: {count_error:.2e} (dimensionless)")
print(f"States counted in window: {n_states} (number)")
print(f"Largest quadrature error: {max(quadrature_errors):.1e} (relative)")
print(f"Momentum-average error: {momentum_error:.1e} (relative)")
print("NEGLECTED EFFECTS (absorption rate / model rate)")
print(f"Nonparabolicity {alpha_per_eV:.1f} 1/eV: {nonparabolic:.4f} (ratio)")
print(f"Fermi filling at {density_cm3:.0e} cm^-3: {degenerate:.4f} (ratio)")
print(f"Lattice at 400 K: {closed_rate(Te, 400)/absorption:.4f} (ratio)")
print(f"Hard-wall well, {well_width_nm:.0f} nm: {well_5:.4f} (ratio)")
print(f"Hard-wall well, 200 nm: {well_200:.5f} (ratio)")
print(f"Hard-wall well, 400 nm: {well_400:.5f} (ratio)")
print(f"Arithmetic mass, masses 0.2/0.4/0.8: {arithmetic_error:.4f} (ratio)")
print("OTHER CHANNELS AND LIMITS (rough inputs)")
print(f"Polar phonon energy: {LO/eV*1000:.1f} meV")
print(f"Permittivities, high/static: {eps_high:.1f}/{eps_static:.1f} (relative)")
print(f"Polar absorption: {polar_absorption:.3e} 1/s")
print(f"Polar emission: {polar_emission:.3e} 1/s")
print(f"Valley separation: {separation/eV:.2f} eV")
print(f"Central-valley mass: {central_ratio:.2f} electron masses")
print(f"Return to central valley: {return_average:.3e} 1/s")
print(f"Band gap: {gap/eV:.2f} eV")
print(f"Fraction above pair-creation energy: {tail:.2e} (dimensionless)")
print(f"Sum of listed scattering rates: {total_rate:.3e} 1/s")
print(f"Broadening hbar times summed rate: {broadening/eV*1000:.2f} meV")
print(f"Broadening/intervalley phonon energy: {broadening/phonon:.3f} (ratio)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough, GaN upper valleys)
Density-of-states mass: 0.40 electron masses
Final valleys Z: 5
Coupling D: 1.0e+09 eV/cm
Intervalley phonon energy: 70.0 meV
Mass density: 6.10 g/cm3
Lattice temperature: 300 K
Electron temperature: 1500 K
MAIN RESULT
Electron thermal energy kTe: 129.26 meV
z: 0.27077 (dimensionless)
K1(z): 3.42955 (dimensionless)
exp(z) K1(z): 4.49606 (dimensionless)
Phonon occupation N: 0.07145 (dimensionless)
Mean root of E + phonon: 0.49388 eV^(1/2)
Mean absorption rate: 1.1797e+12 1/s
Inverse mean absorption rate: 0.8477 ps
Mean emission rate: 1.0292e+13 1/s
Emission/absorption: 8.7249 (ratio)
Absorption at mean energy/average: 1.0401 (ratio)
Equilibrium absorption at 300 K: 7.8053e+11 1/s
TABLE: Te (K), absorption (1/s), emission (1/s), TL = 300 K
  300  7.8053e+11  7.8053e+11
  600  8.9953e+11  3.4833e+12
 1000  1.0344e+12  6.8842e+12
 1500  1.1797e+12  1.0292e+13
 3000  1.5313e+12  1.7516e+13
TESTS
State-count relative error: -3.28e-03 (dimensionless)
States counted in window: 71404 (number)
Largest quadrature error: 4.4e-16 (relative)
Momentum-average error: 6.8e-10 (relative)
NEGLECTED EFFECTS (absorption rate / model rate)
Nonparabolicity 0.2 1/eV: 1.1913 (ratio)
Fermi filling at 3e+18 cm^-3: 0.9993 (ratio)
Lattice at 400 K: 2.1140 (ratio)
Hard-wall well, 5 nm: 1.0462 (ratio)
Hard-wall well, 200 nm: 1.00103 (ratio)
Hard-wall well, 400 nm: 1.00051 (ratio)
Arithmetic mass, masses 0.2/0.4/0.8: 1.2601 (ratio)
OTHER CHANNELS AND LIMITS (rough inputs)
Polar phonon energy: 90.0 meV
Permittivities, high/static: 5.3/9.0 (relative)
Polar absorption: 4.321e+12 1/s
Polar emission: 7.000e+13 1/s
Valley separation: 1.50 eV
Central-valley mass: 0.20 electron masses
Return to central valley: 3.448e+12 1/s
Band gap: 3.40 eV
Fraction above pair-creation energy: 1.85e-06 (dimensionless)
Sum of listed scattering rates: 8.924e+13 1/s
Broadening hbar times summed rate: 58.74 meV
Broadening/intervalley phonon energy: 0.839 (ratio)
ALL CHECKS PASSED
```
